## The etch rate of a SiGe alloy: a wrong average and its repair

### Model and conventions

A thick crystal of Si$_{1-x}$Ge$_x$ is etched by Cl$_2$ at fixed temperature and gas supply. We seek its steady etch rate under four premises.

1. The crystal consists of columns of atoms, one column per surface site, each ending in one exposed atom. Removal of that atom exposes the one beneath and lowers the column by a height $d$, the same for both elements.
2. The alloy is random: each atom is Ge with probability $x$, where $0<x<1$, independently of all the others.
3. An exposed Si atom leaves as a volatile chloride with probability $k_S$ per unit time, and an exposed Ge atom with probability $k_G$ per unit time. These constants include the effect of the chlorine supply. They do not depend on composition, on neighbouring atoms or on time.
4. Buried atoms do not leave, atoms do not change places, and nothing returns from the gas.

Let $\theta$ be the fraction of the exposed atoms that are Ge. The removal rates per site are $(1-\theta)k_S$ for Si and $\theta k_G$ for Ge, so the total rate per site is

$$R=(1-\theta)\,k_S+\theta\,k_G . \tag{1}$$

The mean surface recedes at the velocity $v=Rd$. The mean number of atoms removed per site, $N(t)=\int_0^t R\,dt'$, is also the number of layers removed. At $t=0$ the surface is a fresh cut through the alloy, so $\theta(0)=x$. We write $r=k_G/k_S$ for the ratio of the rate constants.

For the numerical example take $x$ = 0.3, a temperature of 550 °C and a target etch depth $L$ = 28 nm. The rate constants are given the form

$$k_S=\nu\,e^{-E_S/k_BT},\qquad k_G=\nu\,e^{-E_G/k_BT}, \tag{2}$$

with an assumed common prefactor $\nu$ = 1 × 10¹³ s$^{-1}$ and assumed barriers $E_S$ = 2.10 eV and $E_G$ = 1.95 eV. The layer height is assumed to be $d$ = 0.14 nm. All numerical results below belong to this model, as does the choice of Ge as the faster element. Equation (2) gives $k_S$ = 1.39 s$^{-1}$ and $k_G$ = 11.5 s$^{-1}$, so that $r$ = 8.29. The target depth corresponds to 200 layers.

### A wrong attempt

**The argument in this subsection is wrong, and so is its answer.** Its results carry the subscript w.

*Step A.* The total rate is the sum of the Si and Ge rates, each weighted by the fraction of sites that the element occupies, as in Eq. (1).

*Step B.* The alloy is uniform, and each newly uncovered atom is Ge with probability $x$. The surface therefore keeps the bulk composition, and $\theta=x$ throughout the etch.

*Step C.* Substitution in Eq. (1) gives the arithmetic mean of the rate constants:

$$R_{\mathrm w}=(1-x)\,k_S+x\,k_G \qquad\text{(wrong as a steady rate)}. \tag{3}$$

*Step D.* In the example, $R_{\mathrm w}$ = 4.42 s$^{-1}$. The surface would recede at 0.619 nm/s and reach the target depth after 45.2 s.

### The symptom: more Ge leaves than the crystal supplies

Count the Ge atoms. Up to time $t$, a site has presented its initial atom and, on average, $N$ further atoms, one for each removal. Each of these is Ge with probability $x$, whatever happened above it. Every Ge atom so presented has either left or is still exposed. If $N_G$ is the mean number of Ge atoms removed per site, then

$$x\,(1+N)=N_G+\theta ,\qquad\text{or}\qquad N_G-xN=x-\theta . \tag{4}$$

Since $\theta$ lies between 0 and 1, the difference $N_G-xN$ is bounded. The Ge fraction $N_G/N$ of the accumulated etch products must therefore tend to $x$ as the etch deepens.

The attempt fails this test. It removes Ge at the rate $xk_G$, so its products have the constant Ge fraction $y_{\mathrm w}=xk_G/R_{\mathrm w}$, which differs from $x$ by

$$y_{\mathrm w}-x=\frac{x(1-x)(k_G-k_S)}{R_{\mathrm w}} . \tag{5}$$

With $\theta=x$, Eq. (4) requires this difference to vanish, and it does not vanish unless $k_G=k_S$. In the example $y_{\mathrm w}$ = 0.780, although the crystal has $x$ = 0.3. On reaching the target depth, the attempt has removed 156 Ge atoms per site, while the crystal has presented 60.3.

The Ge in the initial surface cannot make up the difference. Even if all of it were given up, Eq. (4) would limit the excess $N_G-xN$ to $x$. The excess $(y_{\mathrm w}-x)N$ claimed by the attempt passes this limit at $N=x/(y_{\mathrm w}-x)$, which is 0.625 in the example. The attempt has overdrawn the supply before one layer is gone.

A limiting case shows the same defect without any numbers. Put $k_S=0$, so that Si cannot leave. Each column is then etched down to its first Si atom and stops. The probability that this atom lies under a run of $n$ Ge atoms is $x^n(1-x)$, and the mean number of layers removed in unlimited time is

$$N(\infty)=\sum_{n=0}^{\infty} n\,x^n(1-x)=\frac{x}{1-x} . \tag{6}$$

Equation (3) instead predicts etching to any depth at the rate $xk_G$, through a crystal whose Si atoms cannot be removed.

### The faulty line

The fault is in Step B, at the word "therefore". It is true that a fraction $x$ of the atoms *arriving* at the surface are Ge. Equation (1), however, needs the fraction among the atoms *residing* there. An exposed Si atom stays for a mean time $1/k_S$ and an exposed Ge atom for $1/k_G$. When these times differ, the element that stays longer holds a larger share of the sites than its share of the arrivals.

Step A is sound, and Steps C and D merely carry the error forward. The repair is to treat $\theta$ as an unknown with its own balance equation.

### The mended derivation

Ge leaves the exposed layer at the rate $\theta k_G$ per site. Every removal, of either element, uncovers an atom that is Ge with probability $x$, so Ge enters the exposed layer at the rate $xR$. Hence

$$\frac{d\theta}{dt}=xR-\theta k_G = x\,k_S\,(1-\theta)-(1-x)\,k_G\,\theta . \tag{7}$$

The first form is the time derivative of Eq. (4). The second follows on inserting Eq. (1), and its two terms are the two events that change the identity of a site: a Si atom leaves and uncovers Ge, or a Ge atom leaves and uncovers Si. Collecting the terms in $\theta$ gives a linear equation,

$$\frac{d\theta}{dt}=x\,k_S-\lambda\,\theta ,\qquad \lambda=x\,k_S+(1-x)\,k_G . \tag{8}$$

For positive rate constants $\lambda>0$, and $\theta$ relaxes to the steady value

$$\theta_\infty=\frac{x\,k_S}{\lambda}=\frac{x/k_G}{(1-x)/k_S+x/k_G} . \tag{9}$$

In the steady state the first form of Eq. (7) reads $xR_\infty=\theta_\infty k_G$. The etch products thus have the bulk Ge fraction, as the atom count demands, and the rate per site is

$$\boxed{\,R_\infty=\frac{k_Sk_G}{\lambda}=\frac{1}{(1-x)/k_S+x/k_G}\,} \tag{10}$$

Under premises 1–4, the steady etch rate is the harmonic mean of the two rate constants, weighted by the bulk fractions.

The direction of the enrichment follows from Eq. (9) written as a ratio:

$$\frac{\theta_\infty}{1-\theta_\infty}=\frac{k_S}{k_G}\,\frac{x}{1-x} . \tag{11}$$

The slower element accumulates. For $k_G>k_S$ the surface becomes richer in Si than the bulk, and for $k_G<k_S$ it becomes richer in Ge.

Equation (10) can also be reached by following one column. Its atoms leave one after another, so their residence times add. The mean time per atom is

$$\bar\tau=\frac{1-x}{k_S}+\frac{x}{k_G} , \tag{12}$$

and by the law of large numbers the removal rate over many layers is $1/\bar\tau$. The share of that time for which the column ends in Ge is $(x/k_G)/\bar\tau$, which reproduces Eq. (9).

### What the arithmetic mean describes

The solution of Eq. (8) that starts from the fresh surface is $\theta(t)=\theta_\infty+(x-\theta_\infty)e^{-\lambda t}$. Because $R$ is linear in $\theta$,

$$R(t)=R_\infty+(R_{\mathrm w}-R_\infty)\,e^{-\lambda t},\qquad R_{\mathrm w}-R_\infty=\frac{x(1-x)(k_G-k_S)^2}{\lambda} . \tag{13}$$

The arithmetic mean is therefore the rate at the instant $t=0$. It gives way to the harmonic mean with the time constant $1/\lambda$, which is 0.118 s in the example. Integration gives the number of layers removed:

$$N(t)=R_\infty t+N_{\mathrm{ex}}\left(1-e^{-\lambda t}\right),\qquad N_{\mathrm{ex}}=\frac{x(1-x)(k_G-k_S)^2}{\lambda^2} . \tag{14}$$

The fast start adds $N_{\mathrm{ex}}$ layers to a long etch, regardless of its duration. In the example $N_{\mathrm{ex}}$ = 0.300, less than a single layer.

The mended solution also passes the limiting test. At $k_S=0$ we have $R_\infty=0$ and $\lambda=(1-x)k_G$, so Eq. (14) saturates at $N_{\mathrm{ex}}=x/(1-x)$, in agreement with the direct count of Eq. (6).

### The size of the error

Dividing Eq. (3) by Eq. (10) gives

$$\frac{R_{\mathrm w}}{R_\infty}=1+x(1-x)\,\frac{(r-1)^2}{r} . \tag{15}$$

The added term is positive for every $r\neq1$, so the attempt overestimates the steady rate whichever element is faster. The factor is unchanged when $r$ is replaced by $1/r$, and at fixed $r$ it is largest at $x=1/2$.

The table compares the two treatments for the model at $x$ = 0.3 and 550 °C. The mended etch time is the root of $N(t)=L/d$ with $N(t)$ from Eq. (14); the other mended entries are steady values.

| Quantity | Wrong attempt | Mended result |
|---|---|---|
| Ge fraction of the surface | 0.300 | 0.049 |
| Ge fraction of the etch products | 0.780 | 0.300 |
| Rate per site (s$^{-1}$) | 4.42 | 1.89 |
| Etch velocity (nm/s) | 0.619 | 0.264 |
| Time to etch 28 nm (s) | 45.2 | 106 |

The attempt is too fast by a factor of 2.35, an overestimate of 135 %. An etch stopped at the time found in Step D reaches a mean depth of 12.0 nm instead of 28 nm.

The error carries over to the selectivity against pure Si, which in the same model etches at the rate $k_S$. The mended selectivity obeys

$$\frac{R_\infty}{k_S}=\frac{1}{1-x+x/r}<\frac{1}{1-x} . \tag{16}$$

However quickly Ge leaves, the Si atoms in each column still take their own time, and this sets the bound. In the example the selectivity is 1.36 and the bound is 1.43. The attempt gives $1-x+xr$ = 3.19, a value above the bound, which no choice of rate constants can produce under premises 1–4.

The temperature dependence is affected as well. Define the apparent activation energy as $E_{\mathrm{app}}=-\partial\ln R/\partial(1/k_BT)$ at fixed $x$, $\nu$, $E_S$ and $E_G$. Inserting Eq. (2) in Eqs. (10) and (3) gives, respectively,

$$E_{\mathrm{app}}=(1-\theta_\infty)E_S+\theta_\infty E_G ,\qquad E_{\mathrm{app,w}}=(1-y_{\mathrm w})E_S+y_{\mathrm w}E_G . \tag{17}$$

The mended value is 2.09 eV, nearer to the Si barrier. The wrong value is 1.98 eV, nearer to the Ge barrier, so the attempt assigns control of the rate to the wrong element.

Finally, Eq. (15) shows how alike the two elements must be for the slip to stay within a given tolerance. The relative error $R_{\mathrm w}/R_\infty-1$ is below $\varepsilon$ when $1/r_+<r<r_+$, where

$$r_+=1+\frac q2+\sqrt{q+\frac{q^2}{4}},\qquad q=\frac{\varepsilon}{x(1-x)} . \tag{18}$$

For a tolerance of 10 % at $x$ = 0.3, this gives $r_+$ = 1.97. With the common prefactor of Eq. (2), the two barriers would have to differ by less than $k_BT\ln r_+$, which is 48 meV at 550 °C. The barriers of the model differ by 150 meV, well outside that range.